\section*{The MOS surface potential is not pinned at threshold}

\section*{What happens at twice the Fermi potential}

\textbf{Q.} I treat the surface potential of a MOS capacitor as fixed once the gate passes threshold. It reaches $2\phi_F$, the inversion layer forms, and the electrons screen everything after that. All further gate voltage drops across the oxide. What in the equations would contradict this?

\textbf{A.} Let us first ask what is special about $2\phi_F$. Take uniformly doped p-type silicon with acceptor density $N_A$. Let $\psi(x)$ be the potential at depth $x$ below the oxide, measured from the neutral bulk, and $\psi_s=\psi(0)$. With $v_t=kT/q$, define $\phi_F=v_t\ln(N_A/n_i)$. I assume Boltzmann statistics and electrons in equilibrium with the bulk, so the gate must move slowly or a grounded source must supply the electrons. Then
\begin{equation}
p=N_Ae^{-\psi/v_t},\qquad
n=\frac{n_i^2}{N_A}e^{\psi/v_t}=N_Ae^{(\psi-2\phi_F)/v_t}.
\end{equation}
The last form follows from $n_i/N_A=e^{-\phi_F/v_t}$. At $\psi_s=2\phi_F$ the surface electron density equals the doping. That is a convenient marker for the onset of inversion. It does not stop the bands from bending.

\textbf{Q.} But beyond that point the electrons should take over the screening.

\textbf{A.} They do, and to put more electrons at the surface in this model, $\psi_s$ must rise, because $n$ depends on nothing else. The question is how much rise a given charge costs. Poisson's equation, with the acceptors ionized and the tiny bulk electron density neglected in the fixed charge, is
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{q}{\varepsilon}\left(N_A-p+n\right).
\end{equation}
Multiply by $d\psi/dx$. The left side becomes $\tfrac12\,d(\psi'^2)/dx$. Integrate from the deep bulk, where $\psi=\psi'=0$, and write $E=-\psi'$ for the field pointing into the silicon:
\begin{align}
\frac{E^2}{2}&=\frac{qN_A}{\varepsilon}\int_0^{\psi}\left[1-e^{-u/v_t}+e^{(u-2\phi_F)/v_t}\right]du\nonumber\\
&=\frac{qN_A}{\varepsilon}\left[\psi+v_t\left(e^{-\psi/v_t}-1\right)+v_te^{-2\phi_F/v_t}\left(e^{\psi/v_t}-1\right)\right].
\end{align}
Near and above threshold, $e^{-\psi/v_t}$ and the lone $e^{-2\phi_F/v_t}$ are negligible. By Gauss's law the magnitude of the silicon charge per area is $Q_s=\varepsilon E(0)$, so
\begin{equation}
Q_s^2=2\varepsilon qN_A\left[\psi_s-v_t+v_te^{(\psi_s-2\phi_F)/v_t}\right].
\label{eq:charge}
\end{equation}
This function passes smoothly through $2\phi_F$. When the exponential dominates, $Q_s\propto e^{\psi_s/2v_t}$, and doubling the charge raises $\psi_s$ by $2v_t\ln2$, about 36~mV at 300~K. The rise is logarithmic, which makes it easy to mistake for no rise.

\section*{Putting in the gate voltage}

\textbf{Q.} Thirty-six millivolts sounds negligible. Take a definite case: $N_A=10^{17}$~cm$^{-3}$, a 5~nm oxide, room temperature, and a gate 2~V above threshold. Where is the surface potential?

\textbf{A.} I need the gate balance. For a metallic gate and fixed oxide charge,
\begin{equation}
V_G-V_{FB}=\psi_s+\frac{Q_s}{C_{ox}},
\label{eq:gate}
\end{equation}
where $V_{FB}$ is the flat-band voltage. Define threshold as the gate voltage at which $\psi_s=2\phi_F$. There the two $v_t$ terms in (\ref{eq:charge}) cancel, giving $Q_{th}=\sqrt{2\varepsilon qN_A\,2\phi_F}$. Let $V_{ov}$ be the gate voltage above threshold and $\delta=\psi_s-2\phi_F$. Subtracting (\ref{eq:gate}) at threshold removes $V_{FB}$:
\begin{equation}
V_{ov}=\delta+\frac{Q_s-Q_{th}}{C_{ox}}
\quad\Longrightarrow\quad
Q_s=Q_{th}+C_{ox}(V_{ov}-\delta).
\label{eq:qs}
\end{equation}
Solving (\ref{eq:charge}) for its exponential gives
\begin{equation}
\delta=v_t\ln\left[\frac{1}{v_t}\left(\frac{Q_s^2}{2\varepsilon qN_A}-2\phi_F-\delta+v_t\right)\right].
\label{eq:delta}
\end{equation}
At 2~V overdrive the right side depends weakly on $\delta$, so iteration works well. Near threshold it does not: at 0.1~V the iteration started from $\delta=0$ oscillates and fails, and the two equations must be solved by a root finder.

With $n_i=10^{10}$~cm$^{-3}$ as a round value, $v_t=25.85$~mV, $2\phi_F=0.8334$~V and $C_{ox}=0.6906~\mu$F/cm$^2$. Also $2\varepsilon qN_A=0.0332~(\mu$C/cm$^2)^2$/V and $Q_{th}=0.1663~\mu$C/cm$^2$. Start from your assumption, $\delta=0$:
\begin{align}
Q_s&=0.1663+0.6906\times2=1.5475~\mu\text{C/cm}^2,\nonumber\\
\frac{Q_s^2}{2\varepsilon qN_A}&=\frac{2.395}{0.0332}\approx72.1~\text{V},\nonumber\\
\delta&=0.02585\,\ln\frac{72.1-0.83+0.03}{0.02585}\approx0.205~\text{V}.
\end{align}
Pinning therefore contradicts itself: the charge it predicts cannot exist at $\psi_s=2\phi_F$. Putting 0.2048~V back into (\ref{eq:qs}) lowers $Q_s$ to $1.406~\mu$C/cm$^2$ and gives $\delta=0.1997$~V. The iteration settles at $0.1998$~V, so $\psi_s=1.033$~V. A direct numerical solution of Poisson's equation through the depth of the silicon, with (\ref{eq:gate}) as its surface condition, also gives 1.033~V.

\textbf{Q.} So the potential ends up 0.2~V above $2\phi_F$. Is it at least nearly flat as a function of gate voltage by then?

\textbf{A.} Nearly, yes. Differentiate (\ref{eq:gate}), with $C_s=dQ_s/d\psi_s$:
\begin{equation}
\frac{d\psi_s}{dV_G}=\frac{1}{1+C_s/C_{ox}},\qquad
C_s=\frac{\varepsilon qN_A}{Q_s}\left(1+e^{\delta/v_t}\right).
\end{equation}
The second relation comes from differentiating (\ref{eq:charge}). At threshold the bracket is 2, so $C_s=0.0332/0.1663\approx0.20~\mu$F/cm$^2$. The slope is $1/(1+0.20/0.69)\approx0.78$: most of a small gate step still goes into band bending at the very point where you took the bending to stop.

Far above threshold, $Q_s\propto e^{\psi_s/2v_t}$ gives $C_s\approx Q_s/2v_t$. With $V_{ox}=Q_s/C_{ox}$,
\begin{equation}
\frac{d\psi_s}{dV_G}\approx\frac{1}{1+V_{ox}/2v_t}.
\end{equation}
At 2~V overdrive, $V_{ox}=2.04$~V and this gives 24.7~mV per volt. The full charge formula gives 25.1~mV per volt; the difference comes from the depletion term left out of the approximation. Within this classical model your picture describes the slope at high overdrive fairly well, but misses the potential accumulated on the way there.

\section*{What the assumption does to the electron count}

\textbf{Q.} I mostly use pinning to write the inversion charge as $C_{ox}V_{ov}$. Does 0.2~V matter for that?

\textbf{A.} Split $Q_s$ into inversion charge $Q_{inv}$ and depletion charge $Q_{dep}$. From (\ref{eq:qs}),
\begin{equation}
Q_{inv}=C_{ox}V_{ov}-C_{ox}\delta-(Q_{dep}-Q_{th}).
\label{eq:inv}
\end{equation}
At 2~V, in $\mu$C/cm$^2$, this is $1.381-0.138-0.009=1.234$. Your estimate is 12\% above the classical value, and nearly all of the excess is the $C_{ox}\delta$ term. The same comparison at other overdrives, with electron densities in $10^{12}$~cm$^{-2}$, is
\begin{center}
\begin{tabular}{cccc}
$V_{ov}$ (V) & $\delta$ (V) & $Q_{inv}/q$ & $C_{ox}V_{ov}/q$\\
0.1 & 0.060 & 0.15 & 0.43\\
0.3 & 0.109 & 0.78 & 1.29\\
1.0 & 0.166 & 3.54 & 4.31\\
2.0 & 0.200 & 7.70 & 8.62
\end{tabular}
\end{center}
At 0.1~V your estimate is too high by a factor of 2.8.

\textbf{Q.} Yet a straight line in gate voltage often describes the charge well.

\textbf{A.} A straight line can, with a different intercept. Between 1 and 2~V the density rises by $4.16\times10^{12}$~cm$^{-2}$, against $4.31\times10^{12}$~cm$^{-2}$ for $C_{ox}/q$ times one volt. The line through those two points reaches zero at
\begin{equation}
V_{ov}=1-\frac{3.54}{4.16}\approx0.15~\text{V}.
\end{equation}
A threshold extrapolated from strong inversion therefore absorbs most of the missing charge. The trouble comes from combining the linear law with a threshold defined by $\psi_s=2\phi_F$.

\section*{What does saturate}

\textbf{Q.} If the bands keep bending, the depletion layer should keep widening. I was taught that it stops.

\textbf{A.} The two statements are compatible. Equation (2) does not contain $x$ explicitly, so every solution with $\psi>0$ that decays into the bulk is the same curve, shifted sideways. Raising the gate slides that curve deeper and exposes a new, steeper piece at the surface. At 2~V, the point where $\psi=2\phi_F$ lies 7.4~nm below the oxide. Everything beyond it is the threshold profile. The added depletion charge is that of the acceptors in those 7.4~nm:
\begin{equation}
qN_A\times7.4~\text{nm}\approx0.012~\mu\text{C/cm}^2.
\end{equation}
This matches the computed rise of $Q_{dep}$ from 0.1637 to $0.1756~\mu$C/cm$^2$.

\textbf{Q.} Why can the curve not slide in indefinitely?

\textbf{A.} Because its steep end has finite length. Since $dx=-d\psi/E$ and $E$ grows exponentially with $\psi$, the distance needed for any further rise in potential converges. To find the limiting charge, use $dQ_{dep}=qN_A\,d\psi/E$ where holes are negligible:
\begin{equation}
dQ_{dep}=\sqrt{\frac{\varepsilon qN_A}{2}}\;
\frac{d\psi}{\sqrt{\psi-v_t+v_te^{(\psi-2\phi_F)/v_t}}}.
\end{equation}
Well below $2\phi_F$ the exponential is absent, and including the holes near the bulk edge the integral is the usual $\sqrt{2\varepsilon qN_A(\psi-v_t)}$. Take over from there at some $\psi_1$, a few $v_t$ below $2\phi_F$, and replace the slowly varying $\psi-v_t$ by the constant $a=2\phi_F$. With $y=(\psi-2\phi_F)/v_t$ and $u=\sqrt{a/v_t}\,e^{-y/2}$, we have $d\psi=-2v_t\,du/u$ and $\sqrt{a+v_te^y}=\sqrt a\,\sqrt{1+u^2}/u$. Hence
\begin{align}
\int_{\psi_1}^{\infty}\frac{d\psi}{\sqrt{a+v_te^{y}}}
&=\frac{2v_t}{\sqrt a}\int_0^{u_1}\frac{du}{\sqrt{1+u^2}}
=\frac{2v_t}{\sqrt a}\,\text{arsinh}\,u_1\nonumber\\
&\approx\frac{2v_t}{\sqrt a}\ln(2u_1)
=\frac{1}{\sqrt a}\left[2\phi_F+v_t\ln\frac{4a}{v_t}-\psi_1\right].
\end{align}
The approximation uses $u_1\gg1$. The result is what an electron-free layer would give if its bending ended at $2\phi_F+v_t\ln(4a/v_t)$. Therefore
\begin{equation}
Q_{dep}^{max}\approx\sqrt{2\varepsilon qN_A\left[2\phi_F-v_t+v_t\ln\frac{8\phi_F}{v_t}\right]}.
\end{equation}
The logarithmic term is 0.126~V, and the formula gives $0.1760~\mu$C/cm$^2$. Numerical integration of the full expression gives 0.1762. At 2~V the depletion charge is already within 1\% of this Boltzmann limit. With Fermi--Dirac electrons $E$ grows only as a power of $\psi$; the integral still converges, but to about 0.181. Putting the whole $\psi_s$ into the electron-free formula gives 0.1829, which is 4\% above the actual $Q_{dep}$ at that bias.

\textbf{Q.} Would a thicker oxide rescue pinning?

\textbf{A.} It reduces the charge for a given overdrive, so it helps a little. At the same 2~V and doping, a 20~nm oxide gives $\delta=0.142$~V. A fourfold reduction in $C_{ox}$ removes less than a third of the excess. $Q_s$ falls only by a factor of 2.9, since $Q_{th}$ does not scale with $C_{ox}$, and $\delta$ follows its logarithm: $2v_t\ln2.9\approx55$~mV, close to the 58~mV drop.

\section*{How classical the answer is}

\textbf{Q.} Would a real transistor show this 0.2~V?

\textbf{A.} The electrons at its surface do not behave classically. The model needs $2.3\times10^{20}$ electrons per cm$^3$ at the surface, about eight times the effective density of states of the conduction band, so Boltzmann statistics fail. At the same gate voltage, Fermi--Dirac statistics raise the excess over $2\phi_F$ to 0.22~V. Confinement matters more. A self-consistent Schr\"odinger--Poisson calculation for a (100) surface, again at that gate voltage, gives 0.35~V. It is also less flat: the excess is 0.25~V one volt lower and 0.43~V one volt higher, about 90~mV per volt against the classical 25.

\textbf{Q.} Why should confinement raise the potential?

\textbf{A.} It moves the electrons away from the oxide. Integrating by parts, with $x\psi'$ vanishing at both ends, gives
\begin{equation}
\psi_s=\int_0^\infty x\,\psi''\,dx=\frac q\varepsilon\int_0^\infty x\,(N_A-p+n)\,dx.
\end{equation}
The electrons thus contribute $Q_{inv}\langle x\rangle/\varepsilon$, where $\langle x\rangle$ is their mean depth. It grows from 0.66~nm classically to 1.87~nm with confinement, and their contribution grows from about 0.08 to 0.20~V. That accounts for most of the increase in $\psi_s$. The electron density falls from 7.7 to $7.1\times10^{12}$~cm$^{-2}$, since more of the gate voltage is spent in the silicon.

\textbf{Q.} And how close are the other numbers to a real device?

\textbf{A.} A 5~nm oxide with a couple of volts of overdrive is roughly the regime of 2.5~V CMOS logic. Channel doping there is non-uniform and often somewhat above $10^{17}$~cm$^{-3}$. The classical oxide field, 4.1~MV/cm, is below a rough breakdown field of 10~MV/cm, and a rough WKB tunnelling factor of $e^{-47}$, for a 3.1~eV barrier and an oxide mass of 0.42 electron masses, supports neglecting leakage in the electrostatics. A polysilicon gate doped to $10^{20}$~cm$^{-3}$ would take up 57~mV itself if its surface layer were fully depleted. The carriers that remain there make the drop considerably larger, but at 25~mV per volt even a drop of 0.1~V would change the classical $\delta$ by only about 2.5~mV, although it removes about 5\% of the electrons. At 400~K, 2~V above the threshold for that temperature, the classical $\delta$ is 0.25~V, with the silicon gap held fixed. Of the assumptions examined here, classical electrons are the one whose failure moves the result most. The quantum value has limits too: it assumes an impenetrable oxide wall and omits exchange and correlation. Penetration into a 3.1~eV barrier lowers it by about 0.015~V and a rough local-density exchange-correlation term by about 0.03~V, so together they bring it near 0.30~V. The remaining values are in the numerical output.

\textbf{Q.} Then I should keep $2\phi_F$ as a marker of onset, and calculate the surface potential when I need it.

\textbf{A.} Yes. For a classical estimate, one pass through (\ref{eq:qs}) and (\ref{eq:delta}) was already within about 5~mV at 2~V overdrive, though it is 17~mV high at 0.3~V and 30~mV high at 0.1~V. If the potential itself matters to better than 0.1~V at this overdrive, include confinement.

\section*{Numbers as computed}
\begin{verbatim}
inputs: NA 1.0e+17 cm^-3, ni 1.0e+10 cm^-3, T 300 K
oxide 5.0 nm, relative permittivities Si 11.7, SiO2 3.9
thermal voltage 25.85 mV; phi_F 0.4167 V; 2 phi_F 0.8334 V
oxide capacitance 0.6906 uF/cm^2
2 eps q NA = 0.0332 (uC/cm^2)^2 per V
threshold minus flat band 1.0742 V; Qs there 0.1663 uC/cm^2
iterates of delta (V): 0.0000 0.2048 0.1997 0.1998 0.1998
at 2.0 V overdrive: psi_s 1.0332 V, delta 0.1998 V
psi_s from direct Poisson solution 1.0332 V
overdrive V | delta V | inversion 1e12 cm^-2 | Cox*overdrive/q 1e12 cm^-2
  0.0 | 0.0000 | 0.017 | 0.000
  0.1 | 0.0601 | 0.153 | 0.431
  0.3 | 0.1091 | 0.782 | 1.293
  1.0 | 0.1656 | 3.543 | 4.311
  2.0 | 0.1998 | 7.702 | 8.621
Qs 1.4096, inversion 1.2340, depletion 0.1756 uC/cm^2
pinned estimate of inversion charge too high by 11.9 %
slope dpsi_s/dVG: computed 25.11, formula 24.71 mV/V
doubling Qs raises psi_s by 36.16 mV; 2 VT ln2 = 35.84 mV
depletion charge at threshold 0.1637, limit 0.1762, limit formula 0.1760 uC/cm^2
VT ln(8 phi_F/VT) = 0.1256 V
depletion formula with whole psi_s 0.1829 uC/cm^2
depth where psi has fallen to 2 phi_F: 7.41 nm
delta with 20 nm oxide, same overdrive: 0.1417 V
Neglected effects
classical surface electron density 2.28e+20 cm^-3; Nc 2.74e+19 cm^-3
Fermi-Dirac, same gate voltage: psi_s 1.0578 V, above 2 phi_F 0.2245 V
Schroedinger-Poisson, same gate voltage: psi_s 1.181 V, above 2 phi_F 0.347 V
  with half the mesh spacing: psi_s 1.181 V
  at the classical threshold voltage: psi_s 0.835 V
  inversion density 7.05e12 cm^-2
mean electron depth: classical 0.66 nm, quantum 1.87 nm
polysilicon gate 1e+20 cm^-3: gate bending 56.7 mV, delta changes by -1.42 mV
400 K: ni 3.5e+12 cm^-3, 2 phi_F 0.708 V, delta 0.254 V (gap 1.12 eV held fixed)
oxide voltage 2.041 V, field 4.08 MV/cm; rough breakdown 10 MV/cm
tunnelling (barrier 3.1 eV, mass 0.42 m0): exponent 47.4, rough current 5e-14 A/cm^2
\end{verbatim}
